# Ellipsoidal trial functions for a shallow donor in silicon: test program

```python
"""Ellipsoidal trial functions for a donor in one silicon valley.
Result under test: with gamma = m_t/m_l, beta = b/a, and units
length eps/m_t, energy m_t/eps^2 (atomic units), the trial functions
  exp(-s), z exp(-s), (x+iy) exp(-s),  s^2 = (x^2+y^2)/a^2 + z^2/b^2
have the minimum energy E = -(nu G)^2/(2 D) at a = D/(nu G), where
D = c_perp + gamma c_par/beta^2 is the kinetic factor, G(beta) is the
angular Coulomb factor, and nu = 1 for s and 1/2 for p.
Independent roads: quadrature of the definition, direct minimisation,
and diagonalisation of the Hamiltonian in a large basis.
A fitted short-range well then tests how the core acts on s and p levels.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import eval_genlaguerre, lpmv, roots_laguerre

# state: (c_perp, c_par, nu, axial quantum number m, lowest l)
STATES = {"1s": (2/3, 1/3, 1.0, 0, 0),
          "2p0": (2/5, 3/5, 0.5, 0, 1),
          "2p+-": (4/5, 1/5, 0.5, 1, 1)}


def coulomb_factor(state, beta):
    e = np.sqrt(1 - beta**2)
    j0 = np.arccos(beta) / e
    j2 = (np.arccos(beta) - beta * e) / (2 * e**3)
    return {"1s": j0, "2p0": 3 * j2, "2p+-": 1.5 * (j0 - j2)}[state]


def kinetic_factor(state, beta, gamma):
    return STATES[state][0] + gamma * STATES[state][1] / beta**2


def best_energy_at_shape(state, beta, gamma):
    strength = STATES[state][2] * coulomb_factor(state, beta)
    return -strength**2 / (2 * kinetic_factor(state, beta, gamma))


def closed_optimum(state, gamma):
    res = minimize_scalar(lambda t: best_energy_at_shape(state, t, gamma),
                          bounds=(0.1, 0.999), method="bounded",
                          options={"xatol": 1e-10})
    beta = res.x
    a = kinetic_factor(state, beta, gamma) / (
        STATES[state][2] * coulomb_factor(state, beta))
    return a, beta * a, res.fun


R_NODES, R_WEIGHTS = np.polynomial.legendre.leggauss(160)
M_NODES, M_WEIGHTS = np.polynomial.legendre.leggauss(48)


def amplitude(state, rho, z, a, b):
    s = np.sqrt((rho / a)**2 + (z / b)**2)
    prefactor = {"1s": 1.0, "2p0": z, "2p+-": rho}[state]
    return prefactor * np.exp(-s)


def grid(radius):
    r = 0.5 * radius * (R_NODES + 1)[:, None]
    mu = 0.5 * (M_NODES + 1)[None, :]
    weight = 0.25 * radius * R_WEIGHTS[:, None] * M_WEIGHTS[None, :] * r**2
    return r, r * np.sqrt(1 - mu**2), r * mu, weight


def quadrature_energy(state, a, b, gamma):
    """Kinetic and potential energy straight from the definition."""
    r, rho, z, w = grid(25 * max(a, b))
    h = 1e-5
    g = amplitude(state, rho, z, a, b)
    g_rho = (amplitude(state, rho + h, z, a, b)
             - amplitude(state, rho - h, z, a, b)) / (2 * h)
    g_z = (amplitude(state, rho, z + h, a, b)
           - amplitude(state, rho, z - h, a, b)) / (2 * h)
    m = STATES[state][3]
    norm = np.sum(w * g**2)
    kinetic = 0.5 * np.sum(w * (g_rho**2 + (m * g / rho)**2
                                + gamma * g_z**2)) / norm
    return kinetic, -np.sum(w * g**2 / r) / norm


def sphere_probability(state, a, b, radius):
    _, rho, z, w = grid(radius)
    inside = np.sum(w * amplitude(state, rho, z, a, b)**2)
    _, rho, z, w = grid(25 * max(a, b))
    return inside / np.sum(w * amplitude(state, rho, z, a, b)**2)


LAM = 2.0  # decay constant of the radial basis functions


def radial_table(x, n_rad):
    """u_n and du_n/dx without exp(-x/2), where x = 2 LAM r."""
    f, d = [], []
    for n in range(n_rad):
        c = np.sqrt(2 * LAM / ((n + 1) * (n + 2)))
        lag = eval_genlaguerre(n, 2, x)
        dlag = -eval_genlaguerre(n - 1, 3, x) if n else np.zeros_like(x)
        f.append(c * x * lag)
        d.append(c * (lag + x * dlag - 0.5 * x * lag))
    return np.array(f).T, np.array(d).T


def angular_table(state, n_ang):
    m, l_min = STATES[state][3:]
    ls = [l_min + 2 * k for k in range(n_ang)]
    mu, w = np.polynomial.legendre.leggauss(80)
    p = np.array([lpmv(m, l, mu) * np.sqrt((2 * l + 1) / 2
                  * factorial(l - m) / factorial(l + m)) for l in ls]).T
    return np.array(ls), mu, w, p


def hamiltonian(state, gamma, n_rad=40, n_ang=7):
    """Coordinates stretched along z so that kinetic energy is isotropic."""
    x, w = roots_laguerre(70)
    f, d = radial_table(x, n_rad)
    kin = LAM * (d.T * w) @ d
    inv_r = (f.T * (w / x)) @ f
    inv_r2 = 2 * LAM * (f.T * (w / x**2)) @ f
    ls, mu, wm, p = angular_table(state, n_ang)
    coul = (p.T * (wm / np.sqrt(1 - (1 - gamma) * mu**2))) @ p
    return (np.kron(np.eye(n_ang), kin)
            + np.kron(np.diag(ls * (ls + 1) / 2), inv_r2)
            - np.kron(coul, inv_r))


def well_matrix(state, gamma, radius, n_rad=40, n_ang=7):
    """Matrix of exp(-r^2/radius^2), with r the true distance."""
    t, wt = np.polynomial.legendre.leggauss(80)
    r_max = 6 * radius / np.sqrt(gamma)
    r, wr = 0.5 * r_max * (t + 1), 0.5 * r_max * wt
    f, _ = radial_table(2 * LAM * r, n_rad)
    f = f * np.exp(-LAM * r)[:, None]
    _, mu, wm, p = angular_table(state, n_ang)
    shape = np.exp(-np.outer(r**2, 1 - (1 - gamma) * mu**2) / radius**2)
    ang = np.einsum("rm,ml,mk->rlk", shape * wm, p, p, optimize=True)
    full = np.einsum("rn,rlk,rj->lnkj", f * wr[:, None], ang, f,
                     optimize=True)
    return full.reshape(n_rad * n_ang, n_rad * n_ang)


def lowest(matrix):
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]


# ---- inputs: rough typical silicon values ----
m_t, m_l, eps, eps_warm = 0.19, 0.92, 11.4, 11.7
ground_meas = 45.6                    # meV, phosphorus level, given
line_p0, line_pm = 34.0, 39.0         # meV, rough measured lines
lattice, valley_fraction = 0.543, 0.85  # nm; position on Gamma-X, rough
gamma = m_t / m_l
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
E_UNIT = 1e3 * hartree * m_t / eps**2
L_UNIT = bohr * eps / m_t

# ---- closed forms against the definition and direct minimisation ----
trial, parts = {}, {}
for state in STATES:
    a0, b0 = 1.3, 0.7
    k_num, v_num = quadrature_energy(state, a0, b0, gamma)
    k_formula = kinetic_factor(state, b0 / a0, gamma) / (2 * a0**2)
    v_formula = -STATES[state][2] * coulomb_factor(state, b0 / a0) / a0
    assert abs(k_num - k_formula) < 1e-6
    assert abs(v_num - v_formula) < 1e-6
    a, b, energy = closed_optimum(state, gamma)
    direct = minimize(
        lambda q: sum(quadrature_energy(state, *np.exp(q), gamma)),
        np.log([a0, b0]), method="Nelder-Mead",
        options={"xatol": 1e-6, "fatol": 1e-11})
    assert abs(direct.fun - energy) < 1e-6
    assert np.allclose(np.exp(direct.x), [a, b], rtol=1e-3)
    parts[state] = quadrature_energy(state, a, b, gamma)
    assert abs(parts[state][0] + energy) < 1e-5   # virial relation
    scan = np.array([best_energy_at_shape(state, t, gamma)
                     for t in np.linspace(0.05, 0.995, 400)])
    turns = np.sum((scan[1:-1] < scan[:-2]) & (scan[1:-1] < scan[2:]))
    assert turns == 1                            # a single minimum
    trial[state] = (a, b, energy)
    if state == "1s":                            # stationarity condition
        t = np.exp(direct.x[1] - direct.x[0])
        g = coulomb_factor(state, t)
        left = (1 - t * g) / ((1 - t**2) * g)
        assert abs(left - gamma / (t * (2 * t**2 + gamma))) < 1e-3

# ---- converged levels of the same Hamiltonian ----
reference = {}
for state in STATES:
    hydrogen = -0.5 if state == "1s" else -0.125
    assert abs(lowest(hamiltonian(state, 1.0)) - hydrogen) < 1e-7
    assert abs(best_energy_at_shape(state, 0.9999, 1.0) - hydrogen) < 1e-6
    reference[state] = lowest(hamiltonian(state, gamma))
    smaller = lowest(hamiltonian(state, gamma, 32, 6))
    assert abs(smaller / reference[state] - 1) < 2e-5
    assert reference[state] < trial[state][2]    # variational bound
    assert trial[state][2] / reference[state] > 0.99

# ---- probability near the nucleus: small-sphere laws ----
for state, (a, b, _) in trial.items():
    R = 1e-3
    law = {"1s": 4 * R**3 / (3 * a**2 * b),
           "2p0": 4 * R**5 / (15 * a**2 * b**3),
           "2p+-": 4 * R**5 / (15 * a**4 * b)}[state]
    assert abs(sphere_probability(state, a, b, R) / law - 1) < 0.01

# ---- six coupled valleys: singlet, doublet, triplet ----
def valley_shifts(d0, d1, d2):
    matrix = -d1 * np.ones((6, 6))
    for i in range(6):
        matrix[i, i] = -d0
        matrix[i, i ^ 1] = -d2     # partner valley on the same axis
    return np.linalg.eigvalsh(matrix)

d0, d1, d2 = 1.0, 0.7, 0.4
expected = sorted([-(d0 + 4*d1 + d2)] + 2 * [-(d0 - 2*d1 + d2)]
                  + 3 * [-(d0 - d2)])
assert np.allclose(valley_shifts(d0, d1, d2), expected)
equal_shifts = valley_shifts(1.0, 1.0, 1.0)
assert np.allclose(equal_shifts, [-6, 0, 0, 0, 0, 0])

# ---- short-range well fitted to the measured ground level ----
def fitted_depth(radius, n_rad=40, n_ang=7):
    h = hamiltonian("1s", gamma, n_rad, n_ang)
    v = well_matrix("1s", gamma, radius, n_rad, n_ang)
    return brentq(lambda u: lowest(h - u * v) + ground_meas / E_UNIT,
                  0.0, 20e3 / E_UNIT, xtol=1e-8)

wells = {}
for radius_nm in (0.3, 0.4):
    radius = radius_nm / L_UNIT
    depth = fitted_depth(radius)
    assert abs(fitted_depth(radius, 32, 6) / depth - 1) < 0.02
    shifts = [E_UNIT * (reference[s] - lowest(hamiltonian(s, gamma)
              - depth * well_matrix(s, gamma, radius)))
              for s in ("2p0", "2p+-")]
    deficit = ground_meas + E_UNIT * reference["1s"]
    assert 0 < min(shifts) and max(shifts) < 0.01 * deficit
    wells[radius_nm] = (depth * E_UNIT / 1e3, *shifts)

# ---- comparison with rough lines, known to about 0.5 meV each ----
bind = {s: -E_UNIT * reference[s] for s in STATES}
assert abs(ground_meas - line_p0 - bind["2p0"]) < 0.5
assert abs(ground_meas - line_pm - bind["2p+-"]) < 0.5
assert abs((line_pm - line_p0) - (bind["2p0"] - bind["2p+-"])) < 1.0

# ---- field that lowers the Coulomb barrier to a level ----
coulomb = hartree * bohr / eps        # eV nm
def barrier_field(level_mev):
    return (level_mev / 1e3)**2 / (4 * coulomb)   # V/nm

field = barrier_field(bind["2p+-"])
top = -minimize_scalar(lambda r: coulomb / r + field * r,
                       bounds=(1, 1000), method="bounded").fun
assert abs(top * 1e3 + bind["2p+-"]) < 1e-4

# ---- printed results ----
a, b, energy = trial["1s"]
print(f"m_t = {m_t}, m_l = {m_l} (electron masses), eps = {eps}")
print(f"gamma = m_t/m_l = {gamma:.4f}")
print(f"Energy unit m_t/eps^2 = {E_UNIT:.2f} meV")
print(f"Length unit eps/m_t = {L_UNIT:.3f} nm")
for s, (a_s, b_s, e_s) in trial.items():
    print(f"{s}: beta = {b_s/a_s:.4f}, G = {coulomb_factor(s, b_s/a_s):.4f},"
          f" D = {kinetic_factor(s, b_s/a_s, gamma):.4f}")
    print(f"{s}: a = {a_s*L_UNIT:.3f} nm, b = {b_s*L_UNIT:.3f} nm")
    print(f"{s}: trial binding = {-e_s*E_UNIT:.2f} meV,"
          f" converged = {bind[s]:.2f} meV")
    print(f"{s}: trial error = {100*(1-e_s/reference[s]):.2f} percent")
print(f"1s kinetic energy = {parts['1s'][0]*E_UNIT:.2f} meV")
print(f"1s potential energy = {parts['1s'][1]*E_UNIT:.2f} meV")
print(f"1s main result = {-energy*E_UNIT/1e3:.5f} eV,"
      f" a = {10*a*L_UNIT:.2f} angstrom, b = {10*b*L_UNIT:.2f} angstrom")
sphere = E_UNIT / (2 * (2/3 + gamma/3))
print(f"1s binding with spherical trial (b = a) = {sphere:.2f} meV")
print(f"1s trial binding at eps = {eps_warm}:"
      f" {-energy*E_UNIT*(eps/eps_warm)**2:.2f} meV")
print(f"Phosphorus ground level (given) = {ground_meas} meV")
print(f"Deficit of converged single-valley 1s = {deficit:.2f} meV")
print(f"Deficit / measured ground level = {100*deficit/ground_meas:.1f}"
      " percent")
print(f"Rough measured lines: to 2p0 {line_p0:.0f} meV,"
      f" to 2p+- {line_pm:.0f} meV")
print(f"Given level minus rough line: 2p0 {ground_meas-line_p0:.1f} meV,"
      f" 2p+- {ground_meas-line_pm:.1f} meV")
print(f"2p spacing: rough lines {line_pm-line_p0:.0f} meV,"
      f" converged theory {bind['2p0']-bind['2p+-']:.2f} meV")
for s, (a_s, b_s, _) in trial.items():
    prob = sphere_probability(s, a_s, b_s, 0.3 / L_UNIT)
    print(f"{s}: trial probability within 0.3 nm = {prob:.2e}")
print("Six equal valley couplings, shifts / one element:",
      " ".join(f"{abs(v) if abs(v) < 1e-9 else v:.0f}"
               for v in equal_shifts))
for radius_nm, (depth, s0, s1) in wells.items():
    print(f"Well radius {radius_nm} nm: fitted depth = {depth:.2f} eV")
    print(f"  deepening of 2p0 = {s0:.4f} meV, of 2p+- = {s1:.4f} meV")
k_rms = 1 / (np.sqrt(3) * b * L_UNIT)
k_edge = (1 - valley_fraction) * 2 * np.pi / lattice
print(f"Rough lattice constant = {lattice} nm,"
      f" valley at {valley_fraction} of Gamma-X")
print(f"1s rms k_z = {k_rms:.3f} 1/nm; valley to zone boundary ="
      f" {k_edge:.3f} 1/nm")
mott = 0.25**3 / (a**2 * b * L_UNIT**3) * 1e21
print(f"Mott density, n^(1/3) (a^2 b)^(1/3) = 0.25: {mott:.2e} cm^-3")
print(f"Barrier-lowering field: 1s {1e4*barrier_field(bind['1s']):.1f} kV/cm,"
      f" 2p+- {1e4*field:.2f} kV/cm")
kT = 1e3 * const.k / const.e
print(f"Thermal energy: {10*kT:.2f} meV at 10 K, {300*kT:.1f} meV at 300 K")
print("verified")
```

Printed output:

```
m_t = 0.19, m_l = 0.92 (electron masses), eps = 11.4
gamma = m_t/m_l = 0.2065
Energy unit m_t/eps^2 = 39.78 meV
Length unit eps/m_t = 3.175 nm
1s: beta = 0.5733, G = 1.1720, D = 0.8761
1s: a = 2.373 nm, b = 1.361 nm
1s: trial binding = 31.19 meV, converged = 31.23 meV
1s: trial error = 0.14 percent
2p0: beta = 0.6030, G = 1.3075, D = 0.7408
2p0: a = 3.598 nm, b = 2.169 nm
2p0: trial binding = 11.47 meV, converged = 11.50 meV
2p0: trial error = 0.19 percent
2p+-: beta = 0.6130, G = 1.0807, D = 0.9099
2p+-: a = 5.347 nm, b = 3.278 nm
2p+-: trial binding = 6.38 meV, converged = 6.39 meV
2p+-: trial error = 0.12 percent
1s kinetic energy = 31.19 meV
1s potential energy = -62.37 meV
1s main result = 0.03119 eV, a = 23.73 angstrom, b = 13.61 angstrom
1s binding with spherical trial (b = a) = 27.04 meV
1s trial binding at eps = 11.7: 29.61 meV
Phosphorus ground level (given) = 45.6 meV
Deficit of converged single-valley 1s = 14.37 meV
Deficit / measured ground level = 31.5 percent
Rough measured lines: to 2p0 34 meV, to 2p+- 39 meV
Given level minus rough line: 2p0 11.6 meV, 2p+- 6.6 meV
2p spacing: rough lines 5 meV, converged theory 5.11 meV
1s: trial probability within 0.3 nm = 3.70e-03
2p0: trial probability within 0.3 nm = 4.03e-06
2p+-: trial probability within 0.3 nm = 2.17e-07
Six equal valley couplings, shifts / one element: -6 0 0 0 0 0
Well radius 0.3 nm: fitted depth = 1.53 eV
  deepening of 2p0 = 0.0195 meV, of 2p+- = 0.0011 meV
Well radius 0.4 nm: fitted depth = 0.80 eV
  deepening of 2p0 = 0.0389 meV, of 2p+- = 0.0022 meV
Rough lattice constant = 0.543 nm, valley at 0.85 of Gamma-X
1s rms k_z = 0.424 1/nm; valley to zone boundary = 1.736 1/nm
Mott density, n^(1/3) (a^2 b)^(1/3) = 0.25: 2.04e+18 cm^-3
Barrier-lowering field: 1s 19.3 kV/cm, 2p+- 0.81 kV/cm
Thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
verified
```
